# Self-scattering leaves the law of real carrier collision times unchanged

## 1. The acceptance rule

Let a carrier in free flight have the real collision rate $\lambda(t)$, the probability per unit time that it collides at $t$ if it has not yet done so. In a Monte Carlo calculation $\lambda$ varies as the field changes the carrier's momentum. Self-scattering introduces a second rate $\Gamma$, constant in time and chosen by the user. Trial events occur at rate $\Gamma$, and each is accepted as a real collision with some probability $a$.

In a short time $dt$ a trial occurs with probability $\Gamma\,dt$ and is accepted with probability $a$. The chance of a real collision in $dt$ is then

$$
\Gamma\,dt\;a .
$$

It must equal $\lambda\,dt$. Division by $\Gamma\,dt$ gives $a=\lambda/\Gamma$. Since a probability cannot exceed one, $\Gamma\ge\lambda$ is required.

This fixes the rule. It remains to prove that the rejected trials, whose number and times are random, leave no trace in the law of the real collisions.

## 2. The law to be reproduced

The state of a carrier is its position and wave vector $\mathbf k$, with its band or valley. Between real collisions it follows a deterministic path, set by the state at the start of the flight and by the field. Collisions are instantaneous. Mechanism $i$ has rate $\lambda_i(t)\ge0$ along the path, and

$$
\lambda(t)=\sum_i\lambda_i(t),\qquad \Lambda(t)=\int_0^t\lambda(s)\,ds .
$$

Let $S(t)$ be the probability of no real collision up to $t$. To survive until $t+dt$ the carrier must survive until $t$ and then avoid a collision in $dt$:

$$
S(t+dt)=S(t)[1-\lambda(t)\,dt].
$$

Hence $S'=-\lambda S$. With $S(0)=1$, integration of $S'/S=-\lambda$ gives $S=e^{-\Lambda}$. The joint density for the first collision to occur at $t$ through mechanism $i$ is therefore

$$
p_i(t)=\lambda_i(t)\,e^{-\Lambda(t)}. \tag{1}
$$

Sampling (1) directly means solving $\Lambda(t)=-\ln r$ for each flight, with $r$ uniform on $(0,1)$. Self-scattering replaces this integration by evaluations of $\lambda$ at isolated times.

## 3. The procedure

Choose a constant $\Gamma$ with $\Gamma\ge\lambda$ in every state the flight can reach.

1. Draw a waiting time $u=-\ln r/\Gamma$ and move the carrier along its path for that time.
2. Evaluate the rates $\lambda_i$ in the state reached.
3. With a fresh uniform number, select mechanism $i$ with probability $\lambda_i/\Gamma$. The remaining probability, $1-\lambda/\Gamma$, is self-scattering.
4. After self-scattering, leave the whole state as it is and return to step 1. After a real collision, draw the new state from the selected mechanism and start a new flight.

"Leave the state as it is" includes the direction of $\mathbf k$. An event that keeps the energy but turns $\mathbf k$ is a real elastic collision and changes the later path in a field.

## 4. Proof for one flight

Consider $n$ rejected trials at $0<t_1<\dots<t_n<t$, followed by a real collision of type $i$ at $t$. The $n+1$ waiting times are independent, each with density $\Gamma e^{-\Gamma u}$. Their joint density is

$$
\Gamma e^{-\Gamma t_1}\,\Gamma e^{-\Gamma(t_2-t_1)}\cdots\Gamma e^{-\Gamma(t-t_n)}
=\Gamma^{n+1}e^{-\Gamma t},
$$

because the exponents telescope. Each rejection contributes $1-\lambda(t_j)/\Gamma$ and the acceptance contributes $\lambda_i(t)/\Gamma$. All these rates are taken on the same undisturbed path, since a rejection changes nothing. Assigning one factor $\Gamma$ to each trial gives

$$
\lambda_i(t)\,e^{-\Gamma t}\prod_{j=1}^n[\Gamma-\lambda(t_j)].
$$

The times of the rejected trials are not wanted, so they are integrated over the ordered region. The product is unchanged when the $t_j$ are permuted. The cube $[0,t]^n$ consists of $n!$ ordered regions, apart from boundaries of zero volume, and each contributes equally. The ordered integral is thus $1/n!$ of the cube integral, which factorizes:

$$
\frac1{n!}\left[\int_0^t(\Gamma-\lambda(s))\,ds\right]^n
=\frac{[\Gamma t-\Lambda(t)]^n}{n!}.
$$

The density for a real collision $i$ at $t$ after $n$ self-scatterings is

$$
p_{n,i}(t)=\lambda_i(t)e^{-\Gamma t}\frac{[\Gamma t-\Lambda(t)]^n}{n!}. \tag{2}
$$

Different $n$ are mutually exclusive, so their densities add. The sum is an exponential series:

$$
\sum_{n=0}^{\infty}p_{n,i}(t)
=\lambda_i(t)e^{-\Gamma t}e^{\Gamma t-\Lambda(t)}
=\lambda_i(t)e^{-\Lambda(t)} .
$$

This is (1), and $\Gamma$ has cancelled. The proof covers the mechanism as well as the time. It does not require $\lambda$ to be continuous, so a threshold inside the flight is allowed.

Two limits show how the terms work. If $\lambda=\Gamma$ throughout, then $\Gamma t-\Lambda=0$, only $n=0$ survives in (2), and every trial is real. If $\lambda$ is a smaller constant, the bracket is $(\Gamma-\lambda)t$, and the sum gives $\lambda e^{-\lambda t}$: the rejections lengthen the mean time from $1/\Gamma$ to $1/\lambda$.

## 5. Number of trials and cost

Dividing (2) by (1) gives the probability of $n$ self-scatterings, given a real collision at $t$:

$$
P(n|t)=e^{-[\Gamma t-\Lambda(t)]}\frac{[\Gamma t-\Lambda(t)]^n}{n!}.
$$

This is a Poisson distribution with mean $\Gamma t-\Lambda(t)$. The number of trials also includes the accepted one, so its conditional mean is $1+\Gamma t-\Lambda(t)$. Suppose that $\Lambda(\infty)=\infty$ and that the mean flight time $\langle t\rangle$ is finite. With $y=\Lambda(t)$ and $dy=\lambda\,dt$,

$$
\langle\Lambda\rangle=\int_0^\infty\Lambda\lambda e^{-\Lambda}dt
=\int_0^\infty y e^{-y}dy=1 .
$$

The mean number of trials per real collision is therefore

$$
1+\Gamma\langle t\rangle-1=\Gamma\langle t\rangle. \tag{3}
$$

At fixed physics the cost in trials is proportional to $\Gamma$, while the collision law does not depend on it.

If $\Lambda(\infty)$ is finite, (1) integrates to $1-e^{-\Lambda(\infty)}$. The missing probability belongs to carriers that never collide, and it is the same with self-scattering because the densities agree. For $\lambda=2e^{-t}$, in dimensionless time, $\Lambda(\infty)=2$ and the missing fraction is $e^{-2}=0.135$. A simulation of 200 000 flights, followed to $t=30$, also gave 0.135. Equation (3) does not apply to such a case, and the program loop needs a final time.

## 6. Successive collisions and field updates

Let $s_{j-1}$ be the state at the start of flight $j$, $\tau_j$ its duration, and $K(s,\tau)$ the state reached from $s$ after free motion for $\tau$. Let $W_i(s'|K)$ be the probability density of the state $s'$ after mechanism $i$ acts in state $K$. With direct sampling, the joint density of $M$ real collisions is

$$
\prod_{j=1}^{M}\lambda_{i_j}(K_j)\,
e^{-\Lambda(s_{j-1},\tau_j)}\,W_{i_j}(s_j|K_j),
\qquad K_j=K(s_{j-1},\tau_j).
$$

Here $\Lambda(s,\tau)$ is the rate integrated along the path that starts at $s$. By Section 4, self-scattering gives the same first two factors for the first flight. The third is the same because the final state is drawn from the same $W_i$. The second flight therefore starts from the same distribution of states, and the argument repeats with fresh random numbers. Induction on $M$ gives the same joint law for all real collision times, mechanisms and states.

Since no flight law depends on $\Gamma$, a different constant may be chosen at the start of each flight, provided that it bounds $\lambda$ over that whole flight.

In a device simulation the field is often held fixed for a time step and then updated. A pending trial may be kept across the update, or its remaining waiting time may be redrawn, because

$$
P(u>a+b\,|\,u>a)=\frac{e^{-\Gamma(a+b)}}{e^{-\Gamma a}}=e^{-\Gamma b}.
$$

The remaining wait has the original exponential law. This holds if the update time was not chosen by looking at the pending trial. The rate must be evaluated on the path in the updated field, and $\Gamma$ must still bound it.

## 7. A flight with a threshold: electrons in InP

An electron in the central valley of InP that starts below the phonon energy gives a clear test, because phonon emission opens during the flight. The rough parameters are an effective mass $m=0.08\,m_e$, a longitudinal optical phonon energy $\hbar\omega_0=0.043$ eV, and relative permittivities $\varepsilon_s=12.5$ (static) and $\varepsilon_\infty=9.6$ (optical). The lattice is at 300 K and the field is $F=10$ kV/cm. The band is parabolic, and polar-optical phonons are the only scatterers.

### The real rate

The squared Fröhlich matrix element, taken here as the model, is $CN_\pm/(Vq^2)$, where $V$ is the volume, $q=|\mathbf k-\mathbf k'|$, and

$$
C=\frac{e^2\hbar\omega_0}{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).
$$

For absorption $N_+=N$, and for emission $N_-=N+1$, with $N=1/(e^{\hbar\omega_0/k_BT}-1)=0.234$. The golden rule multiplies the squared element by $2\pi/\hbar$ and sums over final states, $\sum_{\mathbf k'}\to V\int d^3k'/(2\pi)^3$. Spin is conserved, so there is no factor of two. The energy delta function turns $k'^2dk'$ into $mk'/\hbar^2$, and the azimuth gives $2\pi$:

$$
\lambda_\pm=\frac{CN_\pm mk'}{2\pi\hbar^3}
\int_{-1}^{1}\frac{dc}{k^2+k'^2-2kk'c}
=\frac{CN_\pm m}{2\pi\hbar^3k}\ln\frac{k+k'}{|k-k'|}.
$$

Set $x=E/\hbar\omega_0$. For absorption $k:k'=\sqrt x:\sqrt{x+1}$. Multiplying the numerator and denominator of the logarithm's argument by $\sqrt{x+1}+\sqrt x$ makes the denominator one, so the logarithm is $2\ln(\sqrt{x+1}+\sqrt x)=2\,\mathrm{asinh}\sqrt x$. For emission $x+1$ is replaced by $x-1$, and the same step gives $2\,\mathrm{asinh}\sqrt{x-1}$. With $k=\sqrt{2m\hbar\omega_0x}/\hbar$,

$$
\lambda=\frac{A}{\sqrt x}\left[N\,\mathrm{asinh}\sqrt x+(N+1)\,\mathrm{asinh}\sqrt{x-1}\right],
$$

$$
A=\frac{Cm}{\pi\hbar^2\sqrt{2m\hbar\omega_0}}=15.89\ \mathrm{ps^{-1}},
$$

where the second term is absent for $x\le1$.

### A safe constant

The derivative of $\mathrm{asinh}\,y$ is $1/\sqrt{1+y^2}\le1$, so $\mathrm{asinh}\,y\le y$ for $y\ge0$. The first term in the bracket is at most $N\sqrt x$, and the second at most $(N+1)\sqrt{x-1}\le(N+1)\sqrt x$. Hence, at every energy,

$$
\lambda\le A(2N+1)=23.3\ \mathrm{ps^{-1}}.
$$

The choice $\Gamma=25\ \mathrm{ps^{-1}}$ is safe in this model without a search for the maximum. A numerical scan puts the largest rate at 15.8 ps⁻¹, near 0.13 eV. By (3), a constant of 16 ps⁻¹ would cut the number of trials by about a third, at the price of relying on the scan.

### One point on the path

The electron starts with 0.02 eV of kinetic energy transverse to the force and no motion along it. The force $eF$ gives it the longitudinal momentum $eFt$, so

$$
E(t)=0.02\ \mathrm{eV}+\frac{(eFt)^2}{2m}.
$$

Emission opens when $E=0.043$ eV, at 0.145 ps. At $t=0.20$ ps the energy is 0.0640 eV and $x=1.488$. The two inverse hyperbolic sines are 1.029 and 0.651, so

$$
\lambda=15.89\,\frac{0.234(1.029)+1.234(0.651)}{1.220}=13.6\ \mathrm{ps^{-1}}.
$$

A trial at this moment is accepted with probability $13.6/25=0.544$. The integrated rate is $\Lambda=1.085$, hence $S=e^{-1.085}=0.338$, and the density of real collisions is $13.6\times0.338=4.6$ ps⁻¹. A collision at this time has been preceded on average by $25(0.20)-1.085=3.9$ self-scatterings.

### Comparison with simulation

Equation (1) gives a mean flight time of 0.163 ps. With 200 000 flights at each constant, the simulated mean was 0.163 ps for both $\Gamma=25$ and $\Gamma=50$ ps⁻¹. The largest differences between the simulated and predicted cumulative distributions were 0.0016 and 0.0019, below the limit of 0.0051 set for sampling noise. The mean numbers of trials were 4.07 and 8.14, against 4.07 and 8.15 from (3). Emission is predicted to make up 46% of first collisions, and both runs agree.

Equation (2) was tested without random numbers. Repeated numerical convolution of the waiting-time density, with the rejection factor applied at each trial, gave the density for each $n$ from 0 to 59 and times up to 0.6 ps. The largest deviation was $7\times10^{-6}$ of the peak collision density, and that of the sum was $4\times10^{-5}$.

For the second real collision, 60 000 flights with self-scattering were compared with as many in which $\lambda$ was integrated directly. The mean times from the start were 0.2600 and 0.2606 ps, each with a standard error of 0.0006 ps. The cumulative distributions differed by at most 0.005, with 0.013 allowed.

## 8. Two ways to lose the result

**The constant is too small.** If $\lambda>\Gamma$, the acceptance probability saturates at one. The real rate is then $\Gamma\min(1,\lambda/\Gamma)=\min(\lambda,\Gamma)$. This rate does satisfy the bound, so Section 4 applies to it, and the collision times follow the law of $\min(\lambda,\Gamma)$ instead of that of $\lambda$. The choice of mechanism can be wrong as well. If a code compares one random number with the running sum of the $\lambda_i/\Gamma$, the mechanisms tested last lose the part of the sum that exceeds one. For the InP flight with $\Gamma=10$ ps⁻¹, emission makes up 42% of first collisions if absorption is tested first and 56% if emission is tested first, against the true 46%. With $\Gamma=10$ ps⁻¹ and all else unchanged, the mean time rose to 0.178 ps, 9% above the true value. The cumulative distribution missed the true law by 0.063 but met the law of $\min(\lambda,\Gamma)$ within 0.002. A code should therefore check $\lambda\le\Gamma$ at each trial. Such a check sees only the states visited at trials, so it supplements a bound and does not replace one.

**The path is restarted.** Suppose that after each self-scattering the carrier is returned to the state in which the flight began. The rate is then evaluated at the time since the last trial, and the common path used in Section 4 is lost. For $\Gamma=25$ ps⁻¹ a single wait exceeds the opening time with probability $e^{-25(0.1446)}=0.027$, so few trials can lead to emission. Absorption alone, at about 3.4 ps⁻¹, would give a mean near $1/3.4=0.29$ ps. The simulated mean was 0.273 ps, against the correct 0.163 ps.

## 9. The model beside a real device

The flight times above belong to one chosen starting state and are not averages over the carriers in a device. For that state, with the other settings fixed, a nonparabolicity of 0.7 eV⁻¹ shortens the mean flight by about 1.5% if band-overlap factors are left out. Those factors lower the rates, and with them the flight is instead about 1% longer. Acoustic phonons with a deformation potential of 7 eV shorten it by about 2%. A hotter lattice has a larger effect than either of these: raising only the phonon temperature to 400 K reduces the mean to 0.125 ps, or by 23%. Then $N=0.40$ and $A(2N+1)$ is about 29 ps⁻¹, so $\Gamma=25$ ps⁻¹ is no longer covered by the bound. It must then be raised, or justified by a scan of the new rate.

Ionized impurities show why "real collision" must be defined before times are compared. For $10^{15}$ cm⁻³, a screened-Coulomb estimate at the mean collision energy of 0.06 eV gives a total rate of 13 ps⁻¹, comparable with the phonon rate, but a momentum-relaxation rate of only 0.02 ps⁻¹. Most of these events are very small deflections. The total rate is a property of the model more than of the material. With Debye screening by an equal carrier density it hardly changes between $10^{14}$ and $10^{16}$ cm⁻³. The implied free path of about 40 nm is shorter than the impurity spacing of 100 nm, so the events are not independent two-body collisions. Other common cutoffs of the Coulomb tail give 4 to 7 ps⁻¹ at $10^{15}$ cm⁻³. Including them would greatly change the collision times while relaxing little momentum, and $\Gamma$ would have to cover the sum of all rates.

At the same density the ratio of carriers to the effective density of states is 0.002, so blocking by occupied final states is small. In the parabolic band about $2\times10^{-4}$ of first flights reach 0.6 eV, the rough energy of the L valleys, and nonparabolicity lowers this fraction to $10^{-5}$ or less. This does not make valley transfer negligible, because later flights start at higher energy and 10 kV/cm is near the field at which electrons in InP transfer to the L valleys. With polar-optical scattering alone, about 60% of such electrons reach 0.6 eV within 5 ps in the parabolic band, and about 30% with nonparabolicity and overlap factors. At this field the single-valley model describes only the early flights. The interband tunnelling exponent is about 1800 in a two-band estimate with equal electron and hole masses, and larger for a heavier hole, which makes tunnelling negligible at this field. The time $1/\omega_0=0.015$ ps is about a tenth of the mean flight, so instantaneous collisions are an approximation whose error has not been computed here. These effects alter the rates or the transport model. Where the carrier still follows a deterministic path between instantaneous collisions with a bounded rate, the proof holds with the new $\lambda$. Most of these values are in the numerical output below.

## Computed results

```
InP, rough: mass 0.08 m_e, LO phonon 0.043 eV
static, optical permittivity: 12.5, 9.6
T 300 K, field 10 kV/cm, start 0.02 eV
phonon occupation N: 0.2338
rate prefactor A: 15.886 1/ps
bound A(2N+1): 23.315 1/ps; chosen Gamma 25 1/ps
largest real rate: 15.796 1/ps at 0.128 eV
emission opens at t = 0.1446 ps
t(ps) E(eV) lam(1/ps) lam/Gamma Lambda S_law S_simulated
0.05 0.0227 3.447 0.1379 0.1732 0.8409 0.8404
0.10 0.0310 3.371 0.1348 0.3439 0.7090 0.7078
0.20 0.0640 13.599 0.5440 1.0854 0.3378 0.3370
0.30 0.1189 15.780 0.6312 2.5972 0.0745 0.0743
0.40 0.1959 15.391 0.6156 4.1639 0.0155 0.0152
mean self-scatterings if real at 0.20 ps: 3.915
flight time, law: mean 0.1629 ps, s.d. 0.0975 ps
emission share of real collisions, law: 0.4596
simulated flights per run: 200000
Gamma 25 1/ps: mean t 0.1627 ps, emission 0.4586
  trials 4.074, law 4.074; CDF gap 0.00163
Gamma 50 1/ps: mean t 0.1627 ps, emission 0.4606
  trials 8.140, law 8.147; CDF gap 0.00188
allowed CDF gap: 0.00514
convolution error/peak: each n 7.3e-06, sum 3.8e-05
Gamma 10 1/ps, too low: mean t 0.1776 ps
  CDF gap to true law 0.0630, to min law 0.00173
path restarted: mean t 0.2729 ps, gap 0.2631
second collision, flights per method: 60000
  self-scattering: mean time 0.2600 ps (s.e. 0.0006), E 0.0927 eV
  direct: mean time 0.2606 ps (s.e. 0.0006), E 0.0928 eV
  CDF gap 0.00512, allowed 0.01328
rate 2exp(-t): never collide 0.1347, law 0.1353
mean energy at first real collision: 0.0596 eV
mean t, nonparabolic 0.7 1/eV: 0.1607 ps
mean t, acoustic added (7 eV, 1.27e+11 Pa): 0.1592 ps
mean t, lattice at 400 K: 0.1248 ps
flights reaching L valleys (0.6 eV): 1.7e-04
carriers and impurities 1e+15 cm^-3: n/Nc 1.8e-03
impurity rate at mean energy: total 13.42 1/ps
  momentum relaxation 0.0243 1/ps
tunnelling exponent, gap 1.34 eV: 1765
collision duration 1/omega: 0.0153 ps
```
